# Debugging a numerical check: Floating potential of a small dust grain in argon plasma

```python
"""Floating potential of a small grain in argon, orbital-motion-limited model.
Result under test: sqrt(mi/me) exp(-x) = 1+x for equal temperatures, hence
x = W(e sqrt(mi/me)) - 1, where x = -e phi/T, phi is the surface potential,
T the temperature as an energy and W the principal Lambert function.
In scaled formulas lengths are in grain radii and energies in T.
s = e^2/(4 pi eps0 a T) is the potential step per elementary charge."""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import lambertw, gammainc

# Inputs; those marked rough are typical magnitudes only.
T_eV = 0.3                 # rough, electrons, ions and gas
density = 1e18             # rough, m^-3
pressure_torr = 0.15       # rough
radius = 100e-9            # m
argon_mass_u = 39.948
cross_section = 1e-18      # rough, about twice the Ar+ on Ar charge-exchange value, m^2
drift_speed = 800.0        # rough ion speed past the grain, m/s
emissivity = 0.1           # rough
work_function_eV = 4.5     # rough
ionization_eV = 15.8       # rough

T = T_eV * c.e
ion_mass = argon_mass_u * c.atomic_mass - c.m_e
mass_ratio = ion_mass / c.m_e
root_mass = np.sqrt(mass_ratio)


def lambert_root(ratio, t=1.0):
    """Root x in units of Te for t = Ti/Te."""
    return float(lambertw(np.sqrt(ratio * t) * np.exp(t)).real - t)


def solve_balance(electron_factor, ion_factor):
    return brentq(lambda y: np.log(root_mass * electron_factor(y)
                                   / ion_factor(y)), 0.5, 8.0, xtol=1e-7)


def collected(potential_energy, points=1000):
    """Maxwellian current / uncharged-grain current, from the minimum
    over r of r^2 (E-U), with no OML formula used."""
    r = 1 + np.logspace(-6, 3, points)
    energy = 40 * np.linspace(0, 1, 3001)**3
    b2_energy = np.outer(energy, r**2)
    b2_energy -= r**2 * potential_energy(r)
    limit = np.maximum(b2_energy.min(axis=1), 0)
    return trapezoid(np.exp(-energy) * limit, energy)


def coulomb(y, sign):
    return lambda r: sign * y / r


def with_image(y, sign, s):
    return lambda r: sign * y / r - s / (2 * r**2 * (r**2 - 1))


def screened(y, length):
    return lambda r: -y * np.exp(-(r - 1) / length) / r


x = lambert_root(mass_ratio)
assert 3.9 < x < 4.1

# Grazing orbits: closest approach must equal the grain radius.
closest = []
for sign, energy in [(-1, 1.0), (1, 6.0)]:
    b = np.sqrt(1 - sign * x / energy)
    start = 300.0
    v_side = b * np.sqrt(2 * energy) / start
    v_in = np.sqrt(2 * (energy - sign * x / start) - v_side**2)

    def motion(time, q, sign=sign):
        r3 = np.hypot(q[0], q[1])**3
        return [q[2], q[3], sign * x * q[0] / r3, sign * x * q[1] / r3]

    def turning(time, q):
        return q[0] * q[2] + q[1] * q[3]
    turning.terminal = True
    turning.direction = 1
    orbit = solve_ivp(motion, (0, 1000), [start, 0, -v_in, v_side],
                      events=turning, rtol=1e-10, atol=1e-11)
    assert len(orbit.y_events[0]) == 1
    closest.append(np.hypot(*orbit.y_events[0][0][:2]))
assert np.allclose(closest, 1, atol=1e-5)

# Currents and roots; 2e-4 covers the error of the energy grid.
for y in (1.0, x, 6.0):
    assert abs(collected(coulomb(y, 1)) / np.exp(-y) - 1) < 2e-4
    assert abs(collected(coulomb(y, -1)) / (1 + y) - 1) < 2e-4
x_numeric = solve_balance(lambda y: collected(coulomb(y, 1)),
                          lambda y: collected(coulomb(y, -1)))
assert abs(x_numeric - x) < 3e-4
cold = 0.1
x_cold = solve_balance(
    lambda y: collected(coulomb(y, 1)),
    lambda y: np.sqrt(cold) * collected(coulomb(y / cold, -1)))
assert abs(x_cold - lambert_root(mass_ratio, cold)) < 3e-4

# Example: scales, charge and rates.
debye = np.sqrt(c.epsilon_0 * T / (2 * density * c.e**2))
length = debye / radius
s = c.e**2 / (4 * np.pi * c.epsilon_0 * radius * T)
charge = x / s
ion_speed = np.sqrt(8 * T / (np.pi * ion_mass))
ion_flux = density * ion_speed / 4 * (1 + x)
ion_rate = 4 * np.pi * radius**2 * ion_flux

# Stationary distribution of the integer charge, by detailed balance.
number = np.arange(0, int(3 * charge))
log_p = np.zeros(len(number))
log_p[1:] = np.cumsum(np.log(root_mass) - s * number[:-1]
                      - np.log(1 + s * number[1:]))
prob = np.exp(log_p - log_p.max())
prob /= prob.sum()
mean_charge = prob @ number
rms_chain = np.sqrt(prob @ (number - mean_charge)**2)
rms_formula = np.sqrt((1 + x) / (s * (2 + x)))
assert abs(mean_charge - charge) < 1
assert abs(rms_chain / rms_formula - 1) < 0.005


# Image force on a conducting sphere.
def image_root(step):
    return solve_balance(lambda y: collected(with_image(y, 1, step)),
                         lambda y: collected(with_image(y, -1, step)))


x_image = image_root(s)
x_image_large = image_root(s / 10)
assert x_image < x_image_large < x
coarse = [collected(with_image(x_image, k, s)) for k in (1, -1)]
fine = [collected(with_image(x_image, k, s), 2000) for k in (1, -1)]
image_grid_shift = abs(np.log(fine[0] / fine[1])
                       - np.log(coarse[0] / coarse[1]))
assert image_grid_shift < 1e-3

# Screening barrier: ion current lost relative to the Coulomb field.
unscreened = collected(coulomb(x, -1))
loss_small = 1 - collected(screened(x, length)) / unscreened
loss_large = 1 - collected(screened(x, 1.0)) / unscreened
assert loss_small < 1e-3 and loss_large > 0.01

# Charge exchange: count each newly bound ion as collected.
gas_density = pressure_torr * c.torr / T
free_path = 1 / (gas_density * cross_section)
for u in (0.5, 3.0):       # collision flux of unbound ions in a well u
    flux = quad(lambda v: v**3 / 2 * np.exp(u - v**2 / 2),
                np.sqrt(2 * u), 15)[0]
    assert abs(flux - (1 + u)) < 1e-6


def trapping_fraction(y):
    def integrand(r):
        u = -screened(y, length)(r)
        return 4 * r**2 * (1 + u) * gammainc(1.5, u)
    volume = quad(integrand, 1, 30 * length, limit=200)[0]
    return volume * radius / free_path / (1 + y)


trapped = trapping_fraction(x)
x_collision = solve_balance(
    lambda y: np.exp(-y), lambda y: (1 + y) * (1 + trapping_fraction(y)))


# Drifting ions: average of v and 1/v over a shifted Maxwellian.
def drift_factor(y, ratio):
    def integrand(v):
        weight = np.exp(-(v - ratio)**2) - np.exp(-(v + ratio)**2)
        return (v**2 + y) * weight / (2 * ratio)
    return quad(integrand, 0, ratio + 9)[0]


speed_ratio = drift_speed / np.sqrt(2 * T / ion_mass)
assert abs(drift_factor(x, 1e-3) - (1 + x)) < 1e-4
x_drift = solve_balance(lambda y: np.exp(-y),
                        lambda y: drift_factor(y, speed_ratio))

# Grain heating (upper estimate) and thermionic emission.
gas_heat = pressure_torr * c.torr * ion_speed / 2
ion_heat = ion_flux * (ionization_eV * c.e + (x + 4) * T)
grain_K = ((gas_heat + ion_heat) / (emissivity * c.sigma))**0.25
richardson = 4 * np.pi * c.m_e * c.e * c.k**2 / c.h**3
emission = richardson * grain_K**2 * np.exp(
    -work_function_eV * c.e / (c.k * grain_K))
emission_ratio = emission / (c.e * ion_flux)
assert emission_ratio < 0.01

# Other grains holding one percent of the negative charge.
grain_density = 0.01 * density / charge
x_depleted = solve_balance(lambda y: 0.99 * np.exp(-y), lambda y: 1 + y)

print(f"argon mass: {argon_mass_u:.3f} u")
print(f"ion/electron mass ratio: {mass_ratio:.0f}")
print(f"square root of mass ratio: {root_mass:.2f}")
print(f"OML root x, Lambert: {x:.4f}")
print(f"OML root x, numerical collection: {x_numeric:.4f}")
print(f"electron side of balance at x=4: {root_mass*np.exp(-4):.3f}")
print(f"ion side of balance at x=4: {1 + 4.0:.3f}")
print(f"x for Ti/Te=0.1, Lambert: {lambert_root(mass_ratio, 0.1):.3f}")
print(f"x for Ti/Te=0.1, numerical: {x_cold:.3f}")
print(f"x for Ti/Te=0.01: {lambert_root(mass_ratio, 0.01):.3f}")
proton_ratio = c.m_p / c.m_e
print(f"x for protons, Ti=Te: {lambert_root(proton_ratio):.3f}")
print(f"closest approach, grazing ion: {closest[0]:.6f} radii")
print(f"closest approach, grazing electron: {closest[1]:.6f} radii")
print(f"temperature: {T_eV:.2f} eV = {T/c.k:.0f} K")
print(f"plasma density: {density*1e-6:.1e} cm^-3")
print(f"gas pressure: {pressure_torr:.2f} Torr")
print(f"grain radius: {radius*1e9:.0f} nm")
print(f"Debye length, both species: {debye*1e9:.0f} nm")
print(f"radius/Debye length: {1/length:.4f}")
print(f"surface potential: {-x*T_eV:.3f} V")
print(f"potential step per charge s: {s:.4f}")
print(f"excess electrons Z: {charge:.1f}")
print(f"mean Z from charge distribution: {mean_charge:.1f}")
print(f"rms charge, distribution: {rms_chain:.3f}")
print(f"rms charge, formula: {rms_formula:.3f}")
print(f"rms fluctuation of x: {s*rms_chain:.3f}")
print(f"mean ion speed: {ion_speed:.0f} m/s")
print(f"ion collection rate: {ion_rate:.2e} 1/s")
print(f"x with image force: {x_image:.3f}")
print(f"potential with image force: {-x_image*T_eV:.3f} V")
print(f"x with image force, 10 times radius: {x_image_large:.3f}")
print(f"image grid shift in log balance: {image_grid_shift:.1e}")
print(f"ion current lost to screening barrier: {loss_small:.1e}")
print(f"same loss at radius=Debye length: {100*loss_large:.1f} %")
print(f"charge-exchange cross section, high estimate: {cross_section*1e20:.0f} A^2")
print(f"ion mean free path: {free_path*1e3:.2f} mm")
print(f"trapped-ion current, upper: {100*trapped:.2f} %")
print(f"x with trapped ions: {x_collision:.3f}")
print(f"ion drift speed: {drift_speed:.0f} m/s")
print(f"drift/thermal speed sqrt(2T/m): {speed_ratio:.3f}")
print(f"x with ion drift: {x_drift:.3f}")
print(f"emissivity: {emissivity:.1f}")
print(f"work function: {work_function_eV:.1f} eV")
print(f"ionization energy: {ionization_eV:.1f} eV")
print(f"estimated grain temperature: {grain_K:.0f} K")
print(f"thermionic/ion current: {emission_ratio:.1e}")
print(f"grain density for 1% charge: {grain_density*1e-6:.2e} cm^-3")
print(f"x with 1% electron depletion: {x_depleted:.3f}")
print("every check passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 133, in <module>
    assert x_image < x_image_large < x
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the sign I expected for the image-force correction, not in the computed currents. The image force lowers the barrier for electrons and raises their current more than the ion current, so the grain becomes more negative and x rises above the OML root; the failed assertion demanded the opposite order. It now requires x to rise and the rise to shrink for a larger grain, and a new test checks the cause by comparing the electron and ion current gains at the OML root, which are also printed. No tolerance, input or other test is changed.

The change:

```diff
@@ -129,7 +129,12 @@
 
 
+# Both currents grow, the electron current more: the grain charges further.
+electron_gain, ion_gain = [
+    collected(with_image(x, k, s)) / collected(coulomb(x, k))
+    for k in (1, -1)]
+assert electron_gain > ion_gain > 1
 x_image = image_root(s)
 x_image_large = image_root(s / 10)
-assert x_image < x_image_large < x
+assert x < x_image_large < x_image
 coarse = [collected(with_image(x_image, k, s)) for k in (1, -1)]
 fine = [collected(with_image(x_image, k, s), 2000) for k in (1, -1)]
@@ -222,4 +227,6 @@
 print(f"mean ion speed: {ion_speed:.0f} m/s")
 print(f"ion collection rate: {ion_rate:.2e} 1/s")
+print(f"electron current gain by image force: {electron_gain:.3f}")
+print(f"ion current gain by image force: {ion_gain:.3f}")
 print(f"x with image force: {x_image:.3f}")
 print(f"potential with image force: {-x_image*T_eV:.3f} V")
```

After the repair:

```
argon mass: 39.948 u
ion/electron mass ratio: 72820
square root of mass ratio: 269.85
OML root x, Lambert: 3.9904
OML root x, numerical collection: 3.9904
electron side of balance at x=4: 4.942
ion side of balance at x=4: 5.000
x for Ti/Te=0.1, Lambert: 3.240
x for Ti/Te=0.1, numerical: 3.240
x for Ti/Te=0.01: 2.411
x for protons, Ti=Te: 2.504
closest approach, grazing ion: 1.000000 radii
closest approach, grazing electron: 1.000000 radii
temperature: 0.30 eV = 3481 K
plasma density: 1.0e+12 cm^-3
gas pressure: 0.15 Torr
grain radius: 100 nm
Debye length, both species: 2879 nm
radius/Debye length: 0.0347
surface potential: -1.197 V
potential step per charge s: 0.0480
excess electrons Z: 83.1
mean Z from charge distribution: 83.5
rms charge, distribution: 4.168
rms charge, formula: 4.166
rms fluctuation of x: 0.200
mean ion speed: 1358 m/s
ion collection rate: 2.13e+08 1/s
electron current gain by image force: 1.636
ion current gain by image force: 1.105
x with image force: 4.335
potential with image force: -1.300 V
x with image force, 10 times radius: 4.101
image grid shift in log balance: 5.4e-06
ion current lost to screening barrier: 2.8e-05
same loss at radius=Debye length: 7.9 %
charge-exchange cross section, high estimate: 100 A^2
ion mean free path: 2.40 mm
trapped-ion current, upper: 1.62 %
x with trapped ions: 3.977
ion drift speed: 800 m/s
drift/thermal speed sqrt(2T/m): 0.665
x with ion drift: 4.056
emissivity: 0.1
work function: 4.5 eV
ionization energy: 15.8 eV
estimated grain temperature: 1344 K
thermionic/ion current: 1.1e-07
grain density for 1% charge: 1.20e+08 cm^-3
x with 1% electron depletion: 3.982
every check passed
```
